\section{Wedge void left by a fixed dose in a narrowing trench}

A trench with parallel side walls has initial width $w$ and depth $L$. Each deposition cycle uses the same precursor dose. The pulse coats the side walls down to a depth $Bh$ when the remaining gap is $h$, with $B$ set by the dose. If $Bw>L$, the first pulses reach the floor, yet filling ends with a wedge-shaped void of width $z/B$ at depth $z$ and cross-sectional area $L^2/(2B)$. The problems below derive this result and apply it to an isolation fill.

\subsection*{Premises and symbols}

\begin{itemize}
\item Depth $z$ is measured downwards from the mouth. The trench is long in the third direction, and amounts are counted per unit trench length.
\item The precursor moves by molecular flow and its molecules are treated as points. Its diffusion coefficient is $D=2hv/3$, where $v$ is the mean molecular speed. This is the Knudsen form $dv/3$ of a round pore, with the diameter $d$ replaced by the hydraulic diameter $2h$ of the gap.
\item At the mouth the precursor has density $n_0$ and impingement flux $J_0=n_0v/4$, both constant during a pulse of duration $t$.
\item The coating front is sharp. Above it each wall has taken up $N_0$ molecules per unit area; below it the walls have taken up none. The precursor density is zero at the front. Gas stored in the gap is left out of the balance, so the density profile is steady at each moment.
\item The second reactant saturates all surfaces. A wall area that took up precursor gains a thickness $g$ in that cycle and again offers $N_0$ in the next. The gap is held constant during a pulse.
\item Growth on the top surface and on the floor is left out, as is uptake by the floor. The mouth plane and $L$ therefore stay fixed.
\item $J_0$, $t$ and $N_0$ are the same in every cycle unless a changed dose is stated.
\end{itemize}

\subsection*{Problem 1: Supply to the front}

During a pulse the front stands at depth $s$ in a gap of uniform width $h$. How many molecules reach it per unit time and unit trench length?

\textbf{Solution.} No molecules are taken up between the mouth and the front, so the steady flux is the same at every depth above the front. With constant $D$ the density falls linearly from $n_0$ to zero, and the flux is $Dn_0/s$. Multiplication by the gap width gives the supply
\begin{equation}
Q=\frac{hDn_0}{s}.
\end{equation}
Inserting $D=2hv/3$ and $n_0=4J_0/v$ removes the speed:
\begin{equation}
Q=\frac{8J_0h^2}{3s}.
\end{equation}
One factor $h$ comes from the cross-section of the gap and the other from the diffusion coefficient.

\subsection*{Problem 2: Reach of one pulse}

Find the depth coated by a pulse of duration $t$, assuming that the front does not meet the floor.

\textbf{Solution.} An advance $ds$ saturates two wall strips and consumes $2N_0\,ds$ molecules. Equating consumption and supply gives
\begin{equation}
2N_0\frac{ds}{dt'}=\frac{8J_0h^2}{3s},
\end{equation}
where $t'$ is the time since the pulse began. Separation and integration from $s=0$ at $t'=0$ to the end of the pulse yield
\begin{equation}
N_0s^2=\frac{8J_0t}{3}h^2 .
\end{equation}
The reach is therefore
\begin{equation}
s=Bh,\qquad B=\sqrt{\frac{8J_0t}{3N_0}} .
\end{equation}
$B$ is the aspect ratio, depth over gap, that the dose can coat. At fixed dose it stays constant while the gap narrows, so the reach shrinks in proportion to the gap. In a trench of finite depth the coated depth is the smaller of $Bh$ and $L$.

\subsection*{Problem 3: Is the gap above the front still uniform?}

Once pulses fail to reach the floor, the trench is wider below than above. Show that $s=Bh$ still holds, with $h$ the gap at the mouth.

\textbf{Solution.} Suppose that before some pulse the gap equals $h$ at every depth down to at least the smaller of $Bh$ and $L$. This is true of the first pulse, because the whole trench has width $w$.

The pulse coats exactly that stretch, and both walls gain $g$. Afterwards the stretch has the uniform gap $h'=h-2g$. The next pulse can reach at most $Bh'$, which is smaller than $Bh$. Its front thus stays within the stretch that was just coated, and the supposition holds again. By induction it holds for every pulse until the mouth closes.

The wider region below lies beyond the front and does not enter the supply calculation of Problem 1.

\subsection*{Problem 4: Width of the void}

Let $Bw>L$, and let $g$ tend to zero so that the gap narrows continuously. Find the width $W(z)$ that remains at depth $z$ when the mouth has closed.

\textbf{Solution.} At depth $z$ the walls grow as long as $Bh\ge z$. Growth there stops when the gap has fallen to $h=z/B$, and it never resumes because $h$ continues to fall. Hence
\begin{equation}
W(z)=\frac{z}{B},\qquad 0\le z\le L .
\end{equation}
The floor is lost first, at the gap $L/B$. The condition $Bw>L$ makes this gap smaller than $w$, so the floor region does receive film before it is lost. The stopping point then moves upwards and arrives at the mouth when the gap closes. The void is a wedge with its apex at the mouth and its widest part at the floor.

\subsection*{Problem 5: Area of the void}

(a) Find the void area $A$ and check it by counting the deposited film. (b) How does $A$ depend on the dose? (c) What replaces the result if $Bw<L$?

\textbf{Solution.} (a) Integration of the width gives
\begin{equation}
A=\int_0^L\frac{z}{B}\,dz=\frac{L^2}{2B}.
\end{equation}
For the check, let the gap shrink by $dh$. The two walls together then add film of area $dh$ times the coated depth. That depth is $L$ for $h>L/B$ and $Bh$ for $h<L/B$, so the film area is
\begin{equation}
L\left(w-\frac{L}{B}\right)+\int_0^{L/B}Bh\,dh=wL-\frac{L^2}{2B}.
\end{equation}
Subtracting this from the trench area $wL$ returns the same $A$. The void occupies the fraction $L/(2Bw)$ of the trench.

(b) Since $B$ grows as the square root of $J_0t$, the area falls as $(J_0t)^{-1/2}$. Halving the void takes four times the dose.

(c) If $Bw<L$, the walls below $z=Bw$ are never coated and keep the width $w$. The area becomes
\begin{equation}
\int_0^{Bw}\frac{z}{B}\,dz+w(L-Bw)=wL-\frac{Bw^2}{2}.
\end{equation}
At $Bw=L$ both expressions equal $wL/2$.

\subsection*{Problem 6: Finite growth per cycle}

Now keep $g$ finite. Let $w=2gM$ and $L=2gBm$ with integers $M\ge m\ge1$. Find the shape and area of the void.

\textbf{Solution.} Label each pulse by the integer $j$ for which the gap during the pulse is $2gj$. The label counts down from $M$ to 1, and the mouth closes after pulse 1. Pulse $j$ coats the walls down to $2gBj$ or to the floor, whichever is less deep.

Consider a depth in the interval
\begin{equation}
2gBj<z\le2gB(j+1).
\end{equation}
Pulse $j+1$ still coats it and leaves the gap $2gj$. Pulse $j$ does not reach it. The final width in this interval is therefore $2gj$, and the straight wedge becomes a staircase. Its width lies below $z/B$ by at most $2g$.

For $j=0$ the width is zero. The top of the trench is thus solid down to $z=2gB$, and this plug buries the void. Each step has height $2gB$, so the area is
\begin{equation}
A_g=\sum_{j=0}^{m-1}(2gj)(2gB)=2g^2Bm(m-1)=\frac{L^2}{2B}-gL .
\end{equation}
As $g\to0$ the plug vanishes and $A_g$ tends to the wedge area of Problem 5.

\subsection*{Problem 7: An SiO$_2$ isolation fill}

A trench of width 30 nm and depth 600 nm is filled with SiO$_2$ at a fixed dose with $B=$ 300.

(a) What dose does this $B$ represent, and when does the floor stop growing? (b) Find the wedge void in the continuous limit. (c) Repeat for an assumed growth per cycle of 0.1 nm. (d) Which pulses need a larger dose, and what does a fourfold dose in those pulses achieve?

\textbf{Solution.} (a) Inverting the definition of $B$ gives
\begin{equation}
\frac{J_0t}{N_0}=\frac{3B^2}{8}.
\end{equation}
Each pulse offers a flat surface at the mouth 3.375 × 10⁴ times the amount $N_0$ that saturates it. The initial reach $Bw$ is 9000 nm, which exceeds the depth, so the condition $Bw>L$ is met. The floor stops growing when the gap has fallen to $L/B=$ 2 nm. Each wall then carries 14 nm of film.

(b) The void widens linearly from zero at the mouth to 2 nm at the floor. At half depth it is 1 nm wide. Its area is
\begin{equation}
A=\frac{L^2}{2B}=600\ \mathrm{nm}^2 ,
\end{equation}
or 3.33 \% of the trench cross-section.

(c) The integers of Problem 6 are $M=$ 150 and $m=$ 10. The solid plug at the top is 60 nm deep. Below it the void widens in steps of 0.200 nm and ends at the floor with a width of 1.80 nm. The area is
\begin{equation}
A_g=\frac{L^2}{2B}-gL=540\ \mathrm{nm}^2 .
\end{equation}

(d) Pulses with $j\ge m$ coat the full depth, so a larger dose in them changes nothing in this model. The last $m-1=$ 9 pulses fall short of the floor. A fourfold dose in these pulses doubles $B$ for them. The trench is still uniform when they begin, so the staircase result applies with $B$ replaced by $2B$ and $m$ by $m/2$, which is an integer here:
\begin{equation}
A_g'=\frac{L^2}{4B}-gL=240\ \mathrm{nm}^2 .
\end{equation}
The dose summed over all pulses rises by the factor
\begin{equation}
\frac{(M-m+1)+4(m-1)}{M}=1.18 .
\end{equation}
A fourfold dose in every pulse would leave the same void and multiply the summed dose by four. Within this model, the extra precursor belongs at the end of the fill, from the first pulse that no longer reaches the floor.